# The Shiba transformation between the repulsive and attractive Hubbard models

## 1. The decision and the model

Suppose a solver has produced the repulsive Hubbard model at half filling in a Zeeman field, and results are now wanted for the attractive model at zero field and away from half filling. Should a second calculation be run? On a bipartite lattice with real hopping it need not be: the two problems are one problem in different variables. The same result governs the choice of order parameters. A calculation for the attractive model at its particle-hole symmetric chemical potential ($\mu=0$ in (1) below) that admits a charge-density wave but no pairing has selected one direction from a continuous family of equivalent orders.

Take a finite lattice of $N$ sites divided into sublattices A and B, with $\epsilon_i=+1$ on A and $\epsilon_i=-1$ on B. Hopping connects A with B only, and its amplitude $t$ is real. With $n_i=n_{i\uparrow}+n_{i\downarrow}$, define

$$
\begin{aligned}
H(U,\mu,h)={}&-t\sum_{\langle ij\rangle\sigma}(c^\dagger_{i\sigma}c_{j\sigma}+\text{h.c.})
+U\sum_i(n_{i\uparrow}-\tfrac12)(n_{i\downarrow}-\tfrac12)\\
&-\mu\sum_i(n_i-1)-h\sum_i(n_{i\uparrow}-n_{i\downarrow}).
\end{aligned}\tag{1}
$$

The field $h$ multiplies $n_\uparrow-n_\downarrow=2S^z$, so a spin flip costs $2h$. Energies are in units of $t$, and $k_B=1$. The interaction expands as

$$
U(n_\uparrow-\tfrac12)(n_\downarrow-\tfrac12)=Un_\uparrow n_\downarrow-\tfrac U2 n+\tfrac U4 .\tag{2}
$$

If the interaction is instead written $Un_\uparrow n_\downarrow$, the chemical potential multiplying $-n$ is therefore $\mu+U/2$. The symmetric form (1) keeps such shifts out of the mapping.

The claim is that a unitary $W$ exists with

$$
Wc_{i\uparrow}W^\dagger=c_{i\uparrow},\qquad Wc_{i\downarrow}W^\dagger=\epsilon_i c^\dagger_{i\downarrow},\tag{3}
$$
$$
WH(U,\mu,h)W^\dagger=H(-U,h,\mu).\tag{4}
$$

The sign of $U$ changes, and $\mu$ and $h$ exchange places.

## 2. Constructing the unitary

Let $P=(-1)^{\hat N}$ be the total fermion parity, where $\hat N$ counts all electrons. It satisfies $P=P^\dagger$, $P^2=1$ and $PaP=-a$ for any single creation or annihilation operator $a$. Define

$$
W=\prod_i w_i,\qquad w_i=\gamma_iP,\qquad \gamma_i=c^\dagger_{i\downarrow}-\epsilon_i c_{i\downarrow}.\tag{5}
$$

For one site write $d=c_{i\downarrow}$ and $\epsilon=\epsilon_i$. Since $d^2=(d^\dagger)^2=0$ and $\epsilon^2=1$,

$$
\gamma\gamma^\dagger=(d^\dagger-\epsilon d)(d-\epsilon d^\dagger)=d^\dagger d+dd^\dagger=1.\tag{6}
$$

In a finite-dimensional space this makes $\gamma$ unitary, and hence $w=\gamma P$ and $W$ as well. To find the action on $d$, use $(d^\dagger-\epsilon d)d=d^\dagger d$ and $d^\dagger dd^\dagger=d^\dagger(1-d^\dagger d)=d^\dagger$:

$$
\gamma d\gamma^\dagger=d^\dagger d(d-\epsilon d^\dagger)=-\epsilon d^\dagger,
\qquad
wdw^\dagger=\gamma PdP\gamma^\dagger=-\gamma d\gamma^\dagger=\epsilon d^\dagger.\tag{7}
$$

An operator $a$ of any other site or spin anticommutes with $\gamma$, so

$$
waw^\dagger=-\gamma a\gamma^\dagger=a\gamma\gamma^\dagger=a.\tag{8}
$$

The parity factor supplies the sign that makes (8) hold. Each $w_i$ thus changes its own down-spin mode and no other, which proves (3) for even and odd $N$.

Physically, a down electron is renamed a down hole. On one site, up to signs, $W$ takes the empty state to the down state and the up state to the doubly occupied state, and conversely. The atomic limit $t=0$ gives a first check: by (1) the up state has energy $-U/4-h$, while the doubly occupied state of $H(-U,h,\mu)$ has energy $(-U)/4-h$, the same value.

## 3. Transforming the Hamiltonian

Let the down-spin hopping be $\sum_{ij}T_{ij}c^\dagger_{i\downarrow}c_{j\downarrow}$ with $T$ Hermitian and $T_{ii}=0$. The adjoint of (3) is $Wc^\dagger_{i\downarrow}W^\dagger=\epsilon_ic_{i\downarrow}$. Therefore

$$
\sum_{ij}T_{ij}c^\dagger_{i\downarrow}c_{j\downarrow}\ \to\
\sum_{ij}\epsilon_i\epsilon_jT_{ij}c_{i\downarrow}c^\dagger_{j\downarrow}
=-\sum_{ij}\epsilon_i\epsilon_jT_{ij}c^\dagger_{j\downarrow}c_{i\downarrow}.\tag{9}
$$

The anticommutator contributes $\delta_{ij}T_{ij}$, which vanishes because $T_{ii}=0$. The new hopping matrix is

$$
T'_{ji}=-\epsilon_i\epsilon_jT_{ij}.\tag{10}
$$

Between different sublattices $\epsilon_i\epsilon_j=-1$, so $T'_{ji}=T_{ij}$. For real symmetric $T$ this is the original hopping. The staggered sign in (3) has compensated the minus sign from exchanging two fermion operators. The up-spin hopping is untouched.

For the local terms, $\epsilon_i^2=1$ gives

$$
n_{i\downarrow}\to c_{i\downarrow}c^\dagger_{i\downarrow}=1-n_{i\downarrow}.\tag{11}
$$

It follows that

$$
\begin{aligned}
(n_{i\uparrow}-\tfrac12)(n_{i\downarrow}-\tfrac12)&\to-(n_{i\uparrow}-\tfrac12)(n_{i\downarrow}-\tfrac12),\\
n_i-1&\to n_{i\uparrow}+1-n_{i\downarrow}-1=n_{i\uparrow}-n_{i\downarrow},\\
n_{i\uparrow}-n_{i\downarrow}&\to n_{i\uparrow}-1+n_{i\downarrow}=n_i-1.
\end{aligned}\tag{12}
$$

Inserting (10) and (12) in (1) proves (4). An up electron that is repelled by a down electron is attracted to a down hole; this is the meaning of the reversed $U$.

## 4. What is exchanged

Let primes denote averages in $H'=H(-U,h,\mu)$ at the same inverse temperature $\beta$. Cyclicity of the trace gives

$$
Z(U,\mu,h)=Z(-U,h,\mu),\qquad
\langle A\rangle=\frac{\mathrm{Tr}\,(WAW^\dagger e^{-\beta H'})}{Z}=\langle WAW^\dagger\rangle'.\tag{13}
$$

With (11) and (12), the averages per site obey

$$
\langle n-1\rangle=\langle n_\uparrow-n_\downarrow\rangle',\quad
\langle n_\uparrow-n_\downarrow\rangle=\langle n-1\rangle',\quad
\langle n_\uparrow n_\downarrow\rangle=\langle n_\uparrow\rangle'-\langle n_\uparrow n_\downarrow\rangle'.\tag{14}
$$

The first relation also shows that $\mu=0$ is half filling for any $h$: its partner has no magnetic field, and up-down symmetry makes the magnetization of its thermal state vanish. The repulsive model at half filling in a field is thus the attractive model at zero field with a shifted chemical potential. The doped repulsive model at zero field is the half-filled attractive model with a spin imbalance.

Dynamics is mapped too, because $We^{\tau H}Ae^{-\tau H}W^\dagger=e^{\tau H'}(WAW^\dagger)e^{-\tau H'}$. For $0<\tau<\beta$, let $G_{ij\downarrow}(\tau)=-\langle c_{i\downarrow}(\tau)c^\dagger_{j\downarrow}(0)\rangle$. Then

$$
G_{ij\downarrow}(\tau)=-\epsilon_i\epsilon_j\langle c^\dagger_{i\downarrow}(\tau)c_{j\downarrow}(0)\rangle'
=-\epsilon_i\epsilon_jG'_{ji\downarrow}(-\tau).\tag{15}
$$

The last step uses time-translation invariance and the fermionic convention $G'_{ji\downarrow}(-\tau)=+\langle c^\dagger_{i\downarrow}(0)c_{j\downarrow}(-\tau)\rangle'$. The up-spin Green function is unchanged. Equation (15) converts a Green function computed for model (1) into that of its partner without solving the partner model.

**A numerical pair.** Consider an open $2\times3$ cluster with $|U|=4$ and temperature $0.25$. These are round model parameters, and the cluster is solved by full diagonalization. For the repulsive point take $\mu=0.7$ and $h=0.3$; its partner has $U=-4$, $\mu=0.3$ and $h=0.7$. In the unsymmetrized convention the chemical potentials are $0.7+2=2.7$ and $0.3-2=-1.7$.

| average per site | $U=4$ | $U=-4$ |
|---|---:|---:|
| $\langle n-1\rangle$ | 0.0519 | 0.2847 |
| $\langle n_\uparrow-n_\downarrow\rangle$ | 0.2847 | 0.0519 |
| $\langle n_\uparrow n_\downarrow\rangle$ | 0.1283 | 0.5400 |

Both separate diagonalizations give $\ln Z=40.4028$. On the attractive side $\langle n_\uparrow\rangle'=(1+0.2847+0.0519)/2=0.6683$. The last relation in (14) then predicts a repulsive double occupancy of $0.6683-0.5400=0.1283$, as found. The numerical check also checks (4) as an operator identity.

## 5. Néel order becomes charge order or pairing

Define the local pair operator $\Delta_i=c_{i\downarrow}c_{i\uparrow}$, so that $\Delta_i^\dagger=c^\dagger_{i\uparrow}c^\dagger_{i\downarrow}$. Equation (3) gives

$$
S_i^+=c^\dagger_{i\uparrow}c_{i\downarrow}\to\epsilon_i\Delta_i^\dagger,\qquad
S_i^-\to\epsilon_i\Delta_i,\qquad
S_i^z\to\tfrac12(n_i-1).\tag{16}
$$

Since $2S^x=S^++S^-$ and $2S^y=-i(S^+-S^-)$, the staggered spin components become

$$
\begin{aligned}
2\sum_i\epsilon_iS_i^z&\to Q=\sum_i\epsilon_i(n_i-1),\\
2\sum_i\epsilon_iS_i^x&\to X=\sum_i(\Delta_i^\dagger+\Delta_i),\\
2\sum_i\epsilon_iS_i^y&\to Y=-i\sum_i(\Delta_i^\dagger-\Delta_i).
\end{aligned}\tag{17}
$$

For the transverse components the sign in the Néel pattern cancels the sign in (16). Néel order along $z$ becomes a charge-density wave, with alternating excess and deficit of electrons. Néel order in the $xy$ plane becomes uniform, on-site s-wave pairing, and its angle in the plane becomes the pairing phase.

To see when these orders are degenerate, transform the total spin into the pseudospin

$$
\eta^+=\sum_i\epsilon_i\Delta_i^\dagger,\qquad
\eta^-=(\eta^+)^\dagger,\qquad
\eta^z=\tfrac12\sum_i(n_i-1).\tag{18}
$$

Its components obey angular-momentum commutators because $W$ is unitary. In the original model the hopping and $\sum_in_i$ commute with total spin. So does the interaction, since $n_{i\uparrow}n_{i\downarrow}=n_i(n_i-1)/2$ depends on $n_i$ alone. What remains is the field term $-2hS^z$, and $[S^z,S^+]=S^+$ gives $[H(U,\mu,h),S^+]=-2hS^+$. Apply $W$, and call the attractive model's own parameters $\mu_a=h$ and $h_a=\mu$:

$$
[H(-U,\mu_a,h_a),\eta^+]=-2\mu_a\eta^+.\tag{19}
$$

At $\mu_a=0$ all three pseudospin components are conserved, whatever the value of $h_a$. A Zeeman field can change the state (a ground state with a spin gap is unaffected until the field closes the gap), but it does not choose between charge order and pairing.

The staggered spin is a vector under total-spin rotations. Its image therefore satisfies $[\eta^y,Q]=iX$ and $[\eta^y,X]=-iQ$. With $R(\theta)=e^{-i\theta\eta^y}$,

$$
\frac{d}{d\theta}RQR^\dagger=-iR[\eta^y,Q]R^\dagger=RXR^\dagger,
\qquad
\frac{d}{d\theta}RXR^\dagger=-RQR^\dagger.\tag{20}
$$

The solution that equals $Q$ at $\theta=0$ is

$$
R(\theta)QR^\dagger(\theta)=Q\cos\theta+X\sin\theta.\tag{21}
$$

At $\theta=\pi/2$ the charge-density wave is rotated into s-wave pairing. When $\mu_a=0$, $R$ commutes with $H$, so $H-\lambda Q$ and $H-\lambda X$ have the same spectrum for every pinning strength $\lambda$. The conjugate order parameters are equal, and without pinning $\langle Q^2\rangle=\langle X^2\rangle$ in thermal equilibrium.

Spontaneous order is defined by taking $N\to\infty$ first and $\lambda\to0^+$ second. The equalities hold for each $N$ and $\lambda$, so they survive these limits wherever the limits exist. The transformation transfers order from one model to the other; it does not prove that either model orders.

On the cluster at $\mu=h=0$, a pinning field $\lambda=0.1$ was applied in turn to Néel $z$, Néel $x$, charge order and pairing. In all four cases the ground-state energy is $-9.8412$ and the order per site is $0.5814$. Pinning along $\theta=60^\circ$ gives the same energy, with charge order $0.5814\cos60^\circ=0.2907$ and pairing $0.5814\sin60^\circ=0.5035$. These amplitudes are responses of six sites to a finite field, not estimates of spontaneous order on an infinite lattice.

## 6. How a chemical potential lifts the degeneracy

For $\mu_a\ne0$, equation (19) leaves rotations about $\eta^z$, which change the pairing phase, but no symmetry connecting $Q$ with $X$. Symmetry alone does not say which response is larger. Linear response on a finite lattice does, under a stated assumption.

Set $h_a=0$ and write $H=H_0-2\mu_a\eta^z$. Assume that $H_0$ has a unique ground state $|0\rangle$ with zero pseudospin, and that it remains the unique ground state at the chosen $\mu_a$. Since $\eta^z|0\rangle=0$, its energy $E_0$ does not depend on $\mu_a$.

The operators $V=(X,Y,Q)$ form a vector, $[\eta^a,V_b]=i\sum_c\varepsilon_{abc}V_c$, where $\varepsilon_{abc}$ is the antisymmetric symbol. Because every $\eta^a$ annihilates $|0\rangle$,

$$
\boldsymbol\eta^2V_b|0\rangle=\sum_a[\eta^a,[\eta^a,V_b]]|0\rangle=2V_b|0\rangle.\tag{22}
$$

The value $2=J(J+1)$ means $J=1$: charge order and pairing fields both excite pseudospin triplets. Consequently neither has a first-order energy shift. Let $\omega_n$ be the excitation energy of triplet $n$ at $\mu_a=0$, and $M$ its $\eta^z$ quantum number. At finite $\mu_a$ the excitation energy is $\omega_n-2\mu_aM$.

Since $[\eta^z,Q]=0$, $Q$ reaches $M=0$. Let $Q_{n0}$ be the corresponding matrix element. Second-order perturbation theory in $-\lambda Q$ gives

$$
E(\lambda)=E_0-\lambda^2\sum_n\frac{|Q_{n0}|^2}{\omega_n}+\cdots.\tag{23}
$$

Defining the susceptibility by $E=E_0-\tfrac12\chi\lambda^2+\cdots$ yields

$$
\chi_Q=2\sum_n\frac{|Q_{n0}|^2}{\omega_n}.\tag{24}
$$

For pairing, $X=\tfrac12[(X+iY)+(X-iY)]$, and the two terms raise and lower $\eta^z$ by one. Thus $X$ reaches $M=\pm1$. By (21), $X|0\rangle=R(\pi/2)Q|0\rangle$, so its total weight in triplet $n$ is again $|Q_{n0}|^2$. The rotation $R(\pi)$ reverses both $M$ and $X$ and leaves $|0\rangle$ unchanged; the weights at $M=+1$ and $M=-1$ are therefore equal. Hence

$$
\chi_X=2\sum_n|Q_{n0}|^2\,\frac12\left(\frac1{\omega_n-2\mu_a}+\frac1{\omega_n+2\mu_a}\right)
=2\sum_n|Q_{n0}|^2\frac{\omega_n}{\omega_n^2-4\mu_a^2}.\tag{25}
$$

The assumption that $|0\rangle$ is still the ground state requires $2|\mu_a|<\omega_n$. Each term in (25) is then at least as large as its counterpart in (24), so $\chi_X\ge\chi_Q$. One transverse excitation is brought closer by $\mu_a$, and it gains more response than the other loses. In the repulsive partner, the same inequality says that a field along $z$ favours the staggered response perpendicular to itself.

At $\mu_a=0.1$ the cluster has its lowest contributing triplet at $\omega_1=0.3967$, above $2\mu_a=0.2$. The sums give $\chi_Q=62.48$ and $\chi_X=83.20$ for the whole cluster, in units of $1/t$; curvatures of independently computed pinned energies reproduce both. The ratio is $83.20/62.48=1.332$. If the lowest triplet carried all the weight, it would be

$$
\frac{1}{1-(0.2/0.3967)^2}=1.341.\tag{26}
$$

Higher triplets are enhanced less, which is why the full ratio is smaller. The cluster is still half filled at this $\mu_a$: the preference for pairing appears before any electron is added.

Thermal structure factors at temperature $0.25$ are equal at $\mu_a=0$ and differ, with pairing the larger, at $\mu_a=0.3$:

| $\mu_a$ | $h_a$ | $\langle Q^2\rangle/N$ | $\langle X^2\rangle/N$ |
|---:|---:|---:|---:|
| 0 | 0 | 2.022 | 2.022 |
| 0 | 0.7 | 1.824 | 1.824 |
| 0.3 | 0 | 1.378 | 1.956 |

With the Zeeman field the two correlations remain equal, as (19) and (21) require; that both are reduced is a computed result. In the last row $2\mu_a=0.6$ exceeds $\omega_1$, so the singlet is no longer the ground state and (25) does not apply. That pairing is stronger there is a computed result for this cluster. Neither calculation proves pairing order on an infinite lattice.

## 7. Where the mapping changes

Equation (10) identifies the first limitation. A hopping within one sublattice has $\epsilon_i\epsilon_j=+1$ and, if real, changes sign for down spins. The partner is then an attractive model with spin-dependent hopping. Adding one diagonal bond with hopping matrix element $-0.5$ (the same sign as the $-t$ in (1); the values below depend on this sign) to the cluster, at the parameters of Section 4, gives $\ln Z=40.550$ for the repulsive model. The attractive model with unchanged hopping gives $40.388$. Reversing the diagonal bond for down spins restores $40.550$.

Complex hopping between sublattices gives $T'_{ji}=T_{ij}$, hence $T'=T^*$. Down electrons in the partner see the opposite orbital flux, so an orbital magnetic field is not carried into the same orbital field for both spins.

Additional interactions must be transformed as well. By (12), a neighbour repulsion becomes

$$
V(n_i-1)(n_j-1)\to4VS_i^zS_j^z.\tag{27}
$$

This singles out the $z$ axis. Since $W^2$ restores every density and spin-$z$ operator, the map can also be read from the attractive model to the repulsive one: there a neighbour repulsion acts as an Ising coupling and breaks the symmetry between Néel directions. The degeneracy of charge order and pairing at $\mu_a=0$ is therefore a property of the on-site model (1), and is not protected when such a coupling is added.

## Values computed for the example and the checks

```
2x3 open cluster: sites = 6  Fock dimension = 4096
t = 1.0, |U| = 4.0 t, temperature = 0.25 t
largest element of W H W^+ - H' = 8.9e-16 t
Thermal averages per site (dimensionless)
 repulsive: U = 4.0 t, mu = 0.7 t, h = 0.3 t, bare mu = 2.7 t
  ln Z (whole cluster) = 40.402835, n-1 = 0.051900, n_up-n_dn = 0.284686, double occ. = 0.128269
 attractive: U = -4.0 t, mu = 0.3 t, h = 0.7 t, bare mu = -1.7 t
  ln Z (whole cluster) = 40.402835, n-1 = 0.284686, n_up-n_dn = 0.051900, double occ. = 0.540024
 n_up (attractive) = 0.668293, n_up - double occ. = 0.128269
Structure factors <O^2>/N (dimensionless), attractive | repulsive
 attractive mu = 0.0 t, h = 0.0 t: CDW = 2.02162, pairing = 2.02162 | Neel z = 2.02162, Neel x = 2.02162
 attractive mu = 0.0 t, h = 0.7 t: CDW = 1.82385, pairing = 1.82385 | Neel z = 1.82385, Neel x = 1.82385
 attractive mu = 0.3 t, h = 0.0 t: CDW = 1.37848, pairing = 1.95575 | Neel z = 1.37848, Neel x = 1.95575
Ground states with pinning field 0.1 t, mu = h = 0
 Neel z, U > 0: energy = -9.841223 t, order per site = 0.581410
 Neel x, U > 0: energy = -9.841223 t, order per site = 0.581410
 CDW, U < 0: energy = -9.841223 t, order per site = 0.581410
 pairing, U < 0: energy = -9.841223 t, order per site = 0.581410
 mixed pin at 60 degrees: energy = -9.841223 t, CDW = 0.290705, pairing = 0.503516
Attractive ground state, mu = 0.1 t, h = 0
 energy without pin = -9.619321 t, lowest active triplet = 0.39675 t
 CDW susceptibility: sum = 62.4789, curvature = 62.4789 (1/t, whole cluster)
 pairing susceptibility: sum = 83.1957, curvature = 83.1954 (1/t, whole cluster)
 ratio pairing/CDW = 1.3316
One diagonal bond of strength 0.5 t, ln Z (whole cluster)
 repulsive = 40.550141, attractive same hopping = 40.388036
 attractive, diagonal bond reversed for down spin = 40.550141
```
